\section*{Quadrupole splitting of nuclear probes in silicon and hexagonal silicon carbide}

\section{The question a probe spectrum raises}

A radioactive hafnium atom is placed in a semiconductor and decays to an excited level of tantalum. That level has spin $I=5/2$ and a quadrupole moment, so the electric charge around it can split its magnetic sublevels. The splitting shows up as a modulation in the angular correlation of the two gamma rays that feed and empty the level. If the atom replaces silicon in a perfect silicon crystal, no quadrupole modulation is expected. If it replaces silicon in 4H silicon carbide, a modulation may appear although the crystal is equally perfect and the probe again has four nearest neighbours.

The difference lies in the symmetry of the whole surrounding charge, not in the number of neighbours. The site in silicon has tetrahedral symmetry, $T_d$, with four threefold axes. A site in hexagonal SiC has the symmetry $C_{3v}$, with one threefold axis, along $c$. The first symmetry removes every component of the field gradient that could split the level. The second leaves one component free, and its size, which can be zero, is set by the details of the crystal.

Three assumptions hold until they are lifted below. The crystal has no strain, nearby defect or applied field. The electronic state is not orbitally degenerate. The charge density is the time average seen by the nucleus: lattice vibrations are far faster than the MHz frequencies at issue, so symmetric vibration about a $T_d$ site leaves the average symmetric. Static distortions that differ from probe to probe do not average in this way; each probe then has its own splitting.

\section{What part of the electric field splits the level}

Let $\rho_n$ be the nuclear charge density and $\phi$ the potential of all other charges. Expanding $\phi$ about the nuclear centre gives the energy
\begin{equation}
E=Ze\,\phi(0)+\frac12\sum_{ij}\phi_{ij}\int\rho_n x_ix_j\,d^3r+\dots,
\qquad \phi_{ij}=\frac{\partial^2\phi}{\partial x_i\partial x_j}\Big|_0 .
\end{equation}
The linear term is absent because a nuclear state of definite parity has no electric dipole moment. Split the second derivatives into a traceless part and a trace,
\begin{equation}
\phi_{ij}=V_{ij}+\tfrac13\delta_{ij}\nabla^2\phi,\qquad \sum_iV_{ii}=0 .
\end{equation}
The trace contributes $\frac16\nabla^2\phi\int\rho_n r^2d^3r$. It is nonzero when electrons penetrate the nucleus, but it is the same for every orientation of the spin, so it shifts the level without splitting it. In the traceless part we may subtract $\delta_{ij}r^2/3$ from $x_ix_j$ at no cost, since $\sum_{ij} V_{ij}\delta_{ij}=0$:
\begin{equation}
E_Q=\frac16\sum_{ij}V_{ij}Q_{ij},\qquad
Q_{ij}=\int\rho_n(3x_ix_j-\delta_{ij}r^2)\,d^3r .
\end{equation}

Within a level of fixed $I$, the spin vector is the one available direction. By the Wigner--Eckart theorem the symmetric traceless tensor $Q_{ij}$ is therefore proportional to the one built from $\mathbf I$:
\begin{equation}
Q_{ij}=C\left[\tfrac32(I_iI_j+I_jI_i)-\delta_{ij}\mathbf I^2\right].
\end{equation}
The quadrupole moment $Q$ is defined by $eQ=\langle Q_{zz}\rangle$ in the state $m=I$. There the bracket equals $3I^2-I(I+1)=I(2I-1)$, so $C=eQ/[I(2I-1)]$ and
\begin{equation}
H_Q=\frac{eQ}{6I(2I-1)}\sum_{ij}V_{ij}
\left[\tfrac32(I_iI_j+I_jI_i)-\delta_{ij}\mathbf I^2\right].
\label{eq:H}
\end{equation}
For $I=1/2$ the spin matrices obey $I_iI_j+I_jI_i=\delta_{ij}/2$, while $\mathbf I^2=3/4$; the bracket vanishes. A spin-1/2 probe, the muon included, has no quadrupole splitting at any site. For $I\ge1$ the question is whether $V$ vanishes.

\section{What symmetry does to the gradient}

For a charge density $\rho$ around the nucleus, differentiating Coulomb's law twice and keeping the traceless part gives
\begin{equation}
V_{ij}=\frac{1}{4\pi\varepsilon_0}\int\rho(\mathbf r)\,
\frac{3x_ix_j-\delta_{ij}r^2}{r^5}\,d^3r .
\label{eq:V}
\end{equation}
Let $R$ be a rotation or reflection that leaves the density unchanged, $\rho(R\mathbf r)=\rho(\mathbf r)$. Substituting $\mathbf r=R\mathbf r'$ changes neither $r$ nor the volume element, and turns $x_ix_j$ into $\sum_{kl}R_{ik}R_{jl}x'_kx'_l$. Hence
\begin{equation}
V=RVR^{T}.
\label{eq:sym}
\end{equation}

\subsection{Tetrahedral site}

Take $x,y,z$ along the cube axes. The half-turn about $z$ reverses $x$ and $y$, so it sends $V_{xz}\to-V_{xz}$ and $V_{yz}\to-V_{yz}$; by Eq.~(\ref{eq:sym}) both are zero. The half-turn about $x$ reverses $y$ and $z$ and removes $V_{xy}$. The threefold rotation about $[111]$ carries $x\to y\to z\to x$, so $V_{xx}=V_{yy}=V_{zz}$. Their sum is zero, so each is zero:
\begin{equation}
V=0\qquad(T_d).
\end{equation}

The argument uses the symmetry of the total charge and no model of the bonding. Nor does it fix the bond length: if a large probe pushes all four neighbours outward equally, the site is still tetrahedral. ``Undistorted'' therefore means that $T_d$ symmetry is kept, not that the atoms stay at their host positions.

\subsection{Axial site}

Now let $z$ be the single threefold axis. The components of $V$ transform like products of coordinates. Under a rotation by $120^\circ$ about $z$, $x+iy$ acquires the factor $e^{2\pi i/3}$, so
\begin{align}
V_{xz}+iV_{yz}&\to e^{2\pi i/3}(V_{xz}+iV_{yz}),\\
V_{xx}-V_{yy}+2iV_{xy}&\to e^{4\pi i/3}(V_{xx}-V_{yy}+2iV_{xy}).
\end{align}
The second line follows from $(x+iy)^2=x^2-y^2+2ixy$. Neither factor is 1, so both combinations vanish. This leaves $V_{xx}=V_{yy}$, and zero trace gives
\begin{equation}
V=V_{zz}\,\mathrm{diag}(-\tfrac12,-\tfrac12,1)\qquad(C_{3v}).
\label{eq:axial}
\end{equation}
The mirror planes of $C_{3v}$ contain $z$ and leave this form unchanged. Nothing in the symmetry fixes $V_{zz}$.

The contrast can be tested on a charge cloud with no resemblance to a crystal. Forty random charges were placed between 0.1 and 0.5~nm from the nucleus. Averaging the cloud over the 24 operations of $T_d$ gave a gradient of zero to rounding. Averaging it over the six operations of $C_{3v}$ gave $-557$~V/nm$^2$ along the axis, with the form of Eq.~(\ref{eq:axial}).

\section{The levels of an axial probe}

Insert Eq.~(\ref{eq:axial}) into the sum in Eq.~(\ref{eq:H}). The diagonal terms give
\begin{align}
\sum_{ij}V_{ij}[\dots]
&=V_{zz}(3I_z^2-\mathbf I^2)-\tfrac12V_{zz}\,(3I_x^2+3I_y^2-2\mathbf I^2)\nonumber\\
&=V_{zz}(3I_z^2-\mathbf I^2)-\tfrac12V_{zz}\,(\mathbf I^2-3I_z^2)\nonumber\\
&=\tfrac32V_{zz}(3I_z^2-\mathbf I^2),
\end{align}
where the second line uses $I_x^2+I_y^2=\mathbf I^2-I_z^2$. The energies are
\begin{equation}
E_m=\frac{eQV_{zz}}{4I(2I-1)}\,[3m^2-I(I+1)] .
\end{equation}
States $+m$ and $-m$ stay together. For $I=5/2$ the denominator is 40, and the bracket is $-8$, $-2$ and $10$ for $|m|=1/2$, $3/2$ and $5/2$. With $\nu_Q=eQV_{zz}/h$, the adjacent gaps are
\begin{equation}
\frac{6}{40}|\nu_Q|=0.15\,|\nu_Q|,\qquad \frac{12}{40}|\nu_Q|=0.30\,|\nu_Q| .
\label{eq:gaps}
\end{equation}
The third difference is their sum, so the frequencies stand in the ratio $1:2:3$. For one kind of site and a pure quadrupole interaction, a departure from this ratio shows that the gradient is not axial.

\section{Where the gradient in SiC comes from}

\subsection{An ideal first shell gives nothing}

Four equal charges $q$ at distance $b$, one on the axis and three at $\cos\theta=-1/3$, give
\begin{equation}
V_{zz}=\frac{2q}{4\pi\varepsilon_0b^3}\left[P_2(1)+3P_2(-\tfrac13)\right]
=\frac{2q}{4\pi\varepsilon_0b^3}\,(1-1)=0,
\end{equation}
since $P_2(x)=(3x^2-1)/2$ equals $-1/3$ at $x=-1/3$. If all bonds in SiC are equal and at tetrahedral angles, the gradient must come from atoms further out, whose arrangement differs between polytypes.

\subsection{Stacking as the source}

SiC consists of Si--C bilayers stacked along $c$, $4b/3$ apart, with each carbon plane a distance $b$ above its silicon plane. Each bilayer takes one of three lateral positions, A, B or C. Cubic SiC repeats ABC, 2H repeats AB and 4H repeats ABCB. In 4H, a site whose two adjacent layers have the same letter is called $h$; one whose adjacent layers differ is called $k$.

Consider a plane of ions displaced sideways from the probe, by $+\mathbf t$ or by $-\mathbf t$. A half-turn about $z$ exchanges the two cases and leaves $V_{zz}$ unchanged. The contribution of a plane at given height therefore depends solely on whether it has the probe's own letter. Counting from the probe's layer, the nearest other layers with its letter are
\begin{equation}
\pm2\ (k\text{ site and 2H}),\qquad \pm3\ (\text{cubic}),\qquad \pm4\ (h\text{ site}).
\end{equation}
At the $k$ site every second layer has the probe's letter, as in 2H, so with identical ions and bonds the two must have the same $V_{zz}$.

The influence of a plane falls off fast. Outside the plane its potential obeys Laplace's equation, so a part that varies sideways with wavenumber $G$ decays as $e^{-G|z|}$. The uniform part is linear in $|z|$ and has no second derivative there. Neighbours within a plane are $a=\sqrt{8/3}\,b$ apart, and the smallest wavenumber of this triangular lattice is
\begin{equation}
G=\frac{4\pi}{\sqrt3\,a}=\frac{\sqrt2\,\pi}{b}.
\end{equation}

Compare each site with the cubic one, whose total is zero. At the $k$ site the nearest plane that changes character is the carbon plane of layer $-2$, at depth $8b/3-b=5b/3$; it acquires the probe's letter. At the $h$ site it is the carbon plane of layer $-3$, at depth $4b-b=3b$; it loses the probe's letter. The two gradients should thus have opposite signs, and their leading terms have the ratio
\begin{equation}
\left|\frac{V_{zz}^{k}}{V_{zz}^{h}}\right|\approx
e^{G(3b-5b/3)}=e^{4\sqrt2\,\pi/3}\approx370 .
\label{eq:ratio}
\end{equation}
Symmetry allows a gradient at both sites, but with rigid spherical ions ideal stacking supplies very little of it at the $h$ site. Real ions are also polarized by the crystal field. Three of the four carbon neighbours of an $h$ site lie in a $k$ layer, where that field is not small. For a carbon polarizability of $10^{-3}$~nm$^3$, the dipoles induced by the field of the rigid ions add about 7~V/nm$^2$ at the $h$ site, far more than the rigid ions give. If the dipoles also act on one another, the figure lies between about 5 and 8~V/nm$^2$, depending on the macroscopic field in the crystal. The same dipoles add 3 to 6~V/nm$^2$ at the $k$ site, against the sign of its stacking gradient, so the ratio of the two sites falls from 370 to between about 2.6 and 4.6. This polarizability is also small: by the Clausius--Mossotti relation it gives a permittivity of 1.7, whereas the optical permittivity of SiC is about 6.5. With the polarizability of $3.3\times10^{-3}$~nm$^3$ that gives 6.5, the total lies between $+10$ and $+55$~V/nm$^2$ at the $h$ site and between $-22$ and $+21$~V/nm$^2$ at the $k$ site, so the order of the two sites is no longer fixed.

\section{How large the splitting is}

The estimate uses ions of $\pm2e$ in SiC with equal bonds of 0.19~nm. The Ta level has roughly $Q=2.4$~barn. The closed electron shells of the probe distort in the external gradient and amplify it at the nucleus; a rough antishielding factor of 60 represents this. For this $Q$, each V/nm$^2$ at the nucleus contributes 0.05803~MHz to $\nu_Q$.

The host gradients are
\begin{align}
V_{zz}^{k}&=-27.1~\mathrm{V/nm^2},&
V_{zz}^{2H}&=-27.1~\mathrm{V/nm^2},\nonumber\\
V_{zz}^{h}&=+0.072~\mathrm{V/nm^2},&
V^{\rm cubic}&=0\ \text{to rounding}.
\end{align}
The equality of $k$ and 2H, the opposite sign at $h$ and the ratio $27.099/0.0724\approx374$ agree with the stacking argument. The hexagonal values come from a direct sum with a smooth cut-off; Ewald summation reproduced them within $2\times10^{-4}$~V/nm$^2$.

For the $k$ site,
\begin{align}
60\times(-27.1)&=-1626~\mathrm{V/nm^2}=-1.63\times10^{21}~\mathrm{V/m^2},\\
\nu_Q&=-1626\times0.05803=-94.4~\mathrm{MHz}.
\end{align}
Equation~(\ref{eq:gaps}) then gives gaps of 14.2 and 28.3~MHz. For the $h$ site, $\nu_Q$ is about 0.25~MHz.

These frequencies must be compared with the life of the level. A half-life of about 11~ns means a mean life $\tau=15.9$~ns and a natural frequency width $1/(2\pi\tau)=10$~MHz. This is a scale, not a sharp limit, because nuclei that live longer than average carry finer information. The $k$-site modulation is above it; the $h$-site modulation of this rigid-ion model is far below it and would look like no splitting.

Silicon was modelled by atoms of $+2e$ and charges of $-e$ at the bond centres, with bonds of 0.24~nm. The gradient is zero to rounding, and remains so when the four neighbours of the probe move outward by 5\%.

\section{Why ``may'' does not mean ``must''}

Real axial sites need not have equal bonds. If the axial neighbour, of charge $q$, moves from $b$ to $b(1+s)$ and all else is fixed, then
\begin{equation}
\Delta V_{zz}=\frac{2q}{4\pi\varepsilon_0b^3}\left[(1+s)^{-3}-1\right]
\approx-\frac{6qs}{4\pi\varepsilon_0b^3}.
\end{equation}
With negative carbon ions, a longer bond gives a positive change: 24.7~V/nm$^2$ for $s=1\%$. This nearly equals the whole stacking gradient at the $k$ site and has the opposite sign. In this model an extension of 1.10\% cancels $V_{zz}$ there and the levels coincide, although the site is still axial. The same 1\% extension at the $h$ site raises $\nu_Q$ from 0.25 to 86~MHz. Relaxation can therefore reverse which site shows the larger splitting.

\section{What can split the level in silicon}

\paragraph{One unequal bond.} Give the four silicon neighbours a charge of $-e$ each and lengthen one bond by 1\%. The result is $\nu_Q=21$~MHz, with gaps of about 3 and 6~MHz. These lie below the natural width: a full period of the lowest frequency lasts about 20 mean lives and is not seen, although the anisotropy of the angular correlation in a powder average falls to about a fifth of its initial value within three mean lives. The size depends strongly on the charge model, however. With the atoms and bond charges used for silicon above, and each bond charge kept at its bond centre, the same distortion gives $|\nu_Q|$ of about 136~MHz and gaps of about 20 and 41~MHz, which lie above that width. The estimate therefore shows that one unequal bond splits the level, but not whether the oscillations are resolved.

\paragraph{A distant charged defect.} A unit charge 2~nm away, screened by a permittivity of 12, adds a direct gradient worth 0.10~MHz. Its field of 0.30~MV/cm also pushes the probe. The tetrahedral site has no inversion centre, so a displacement $u$ towards one neighbour produces a gradient already at first order. On the axis, the first-order term comes from the $P_3$ part of the neighbours' potential:
\begin{equation}
V_{zz}=\frac{6qu}{4\pi\varepsilon_0b^4}
\left[P_3(1)+3P_3(-\tfrac13)\right]
=\frac{40}{3}\,\frac{qu}{4\pi\varepsilon_0b^4},
\end{equation}
with $P_3(x)=(5x^3-3x)/2$ and $P_3(-1/3)=11/27$. For a probe of charge $4e$ held by a spring of 100~N/m, $u$ is $1.9\times10^{-4}$~nm and $\nu_Q$ is $-3.9$~MHz. With the bond-charge model of silicon the same shift gives about $-25$~MHz if the bond charges follow to the new bond centres, and about $-57$~MHz if they stay in place, so the value is only a rough guide. In both models the displacement matters much more than the direct gradient.

\paragraph{A degenerate electronic state.} Suppose one $d$ electron occupies the $3z^2-r^2$ orbital, one of a pair that is degenerate in $T_d$. With $x=\cos\theta$, its angular factor is
\begin{equation}
\langle3\cos^2\theta-1\rangle
=\frac{\int_{-1}^{1}(3x^2-1)^3dx}{\int_{-1}^{1}(3x^2-1)^2dx}
=\frac{32/35}{8/5}=\frac47 .
\end{equation}
The partner orbital $x^2-y^2$ gives $-4/7$, and the gradient vanishes when both orbitals are equally filled or equally mixed in a statistical average. A single electron in a fixed real superposition of the two still produces a gradient. For single occupation and a round value $\langle r^{-3}\rangle=3a_0^{-3}$, $\nu_Q$ is about $-970$~MHz without antishielding, ten times the $k$-site value in magnitude. The nuclei may all stand at tetrahedral positions, but the charge density does not have $T_d$ symmetry. If the electron changes between the two orbitals quickly and equally, the average gradient returns to zero.

\paragraph{Higher nuclear moments.} For $I\ge2$ a nucleus can also have a rank-4 moment, and $T_d$ does not forbid its coupling. The cubic operator $I_x^4+I_y^4+I_z^4$ has unequal eigenvalues for $I=5/2$ but equal ones for $I=3/2$. This coupling needs two further derivatives of the potential, so it is weaker than a typical quadrupole coupling by roughly the square of nuclear radius over atomic distance. It is not a quadrupole splitting.

\section{Model and material}

The bond lengths are close to those of the real crystals, and the nuclear data are rough values for the Ta level. The ideal geometry is not exact, however: the ratio $c/a$ of real 4H-SiC is about 0.24\% above the ideal value. In the rigid-ion model this alone gives 2.8~V/nm$^2$ at the $h$ site and $-23.9$~V/nm$^2$ at the $k$ site if the crystal is stretched uniformly along $c$, and 6.9 and $-19.9$~V/nm$^2$ if the axial bonds take the whole extension. The near-zero at the $h$ site belongs to the ideal structure. The ion charges and the antishielding factor are less secure: bonds in SiC are partly covalent, and the electrons that bind the probe are not described by distant point charges. Hafnium is also much larger than silicon, so its neighbours must relax, and in SiC the axial bond need not relax like the other three. A 1\% difference moves $\nu_Q$ by 86~MHz here, about as much as the $k$-site result itself. The model shows that $|\nu_Q|$ at an axial site can be of order 100~MHz, but also that it can be far smaller; neither the signs of the calculated frequencies nor their assignment to $h$ and $k$ should be carried over to a measured spectrum. A prediction needs the relaxed structure and the full electron density for the correct charge state. The zero in silicon does not depend on these parameters, provided that the stated symmetry holds.

\section{Reading a measured spectrum}

A resolved quadrupole splitting in silicon means that the charge around that probe is not tetrahedral. Implantation damage, a bound defect, strain, an orbitally degenerate charge state and a probe position other than the substitutional site are among the candidates. Annealing tests the first two, provided that it does not also move the probe to another site; changing the doping tests the charge state.

In 4H-SiC a splitting is compatible with an undamaged substitutional site. For such a site the frequencies should have the ratio $1:2:3$, and the gradient axis, found by rotating a single crystal, should lie along $c$. These signs are necessary if the electronic state is not orbitally degenerate, or if it averages quickly over its degenerate partners. Neutral substitutional Ta carries one $d$ electron in a pair of orbitals that stays degenerate in $C_{3v}$; with that electron fixed in the $3z^2-r^2$ orbital of a cube axis, the model gradient at the $k$ site points about $52^\circ$ away from $c$, while the ratio of the two gaps changes only from 2 to 1.98. The signs are not sufficient either, since a defect on the same axis preserves them. Two populations, $h$ and $k$, should be allowed for in the analysis.

The absence of a splitting is weaker evidence than its presence. It is what a tetrahedral site gives, but an axial site with a small or cancelled $V_{zz}$ gives the same within the resolution set by the nuclear lifetime. The main values are collected in the numerical output below; the estimates for induced dipoles, the stretched $c$ axis and the fixed $d$ electron in SiC, for bond charges at a distorted silicon site, and for the decay of the anisotropy are separate from it.

\section*{Numbers as computed}
\begin{verbatim}
INPUTS (rough values or round model parameters)
nuclear spin of the Ta level: 2.5
quadrupole moment: 2.4 barn
half-life of the level: 11.0 ns
antishielding factor: 60
bond length SiC: 0.19 nm; Si: 0.24 nm
ion charge in SiC: +/-2.0 e
silicon model: atoms +2 e, bond charges -1 e
nu_Q per unit gradient: 0.05803 MHz per V/nm^2
SYMMETRY
free gradient components, Td: 0; C3v: 1
random cloud made Td, largest |V|: 2.7e-13 V/nm^2
same cloud made C3v, axial V: -556.69 V/nm^2
HOST GRADIENTS (before antishielding)
silicon, largest |V|: 1.1e-10 V/nm^2
silicon, 4 bonds 5% longer: 1.7e-10 V/nm^2
cubic SiC, largest |V|: 5.8e-11 V/nm^2
SiC ideal first shell alone: 6.5e-13 V/nm^2
4H-SiC k site, Vzz: -27.099 V/nm^2
2H-SiC site, Vzz: -27.099 V/nm^2
4H-SiC h site, Vzz: 0.0724 V/nm^2
SPLITTINGS (with antishielding)
k site, Vzz at nucleus: -1626 V/nm^2
k site, the same: -1.63 x 10^21 V/m^2
k site, nu_Q: -94.4 MHz
k site, level gaps: 14.2 and 28.3 MHz
h site, nu_Q: 0.252 MHz
silicon, total level spread: 8.6e-11 MHz
AXIAL BOND IN SiC
change of Vzz for 1% longer axial bond: 24.70 V/nm^2
h site, nu_Q with that bond: 86.2 MHz
axial bond change that cancels k site: 1.10 %
NEGLECTED EFFECTS
silicon neighbour charge: -1.0 e
silicon, one bond 1% longer, nu_Q: 21.3 MHz
unit charge at 2.0 nm, permittivity 12: nu_Q 0.104 MHz
its field at the probe: 0.30 MV/cm
probe charge 4 e, spring 100 N/m: shift 1.92e-04 nm
nu_Q from that shift: -3.88 MHz
d-orbital angular factors: 0.5714 and -0.5714
mean r^-3 of the d electron: 3.0 a0^-3
one d(z2) electron, nu_Q: -967 MHz
mean life: 15.9 ns; natural limit 1/(2 pi tau): 10.0 MHz
\end{verbatim}
